\section*{Be + H: response of the Pauli-forbidden continuum to changes of the system}

\subsection*{Question}

Atomic units are used, with energies in hartree. The nuclei are fixed point charges, and the Hamiltonian is nonrelativistic and spin-free. Nucleus A, of charge $Z=4$, holds electrons 1 to 4. Nucleus B, of charge $Z_B=1$ and at distance $R$, holds electron 5. Polarisation theory uses
\begin{equation}
H(\lambda)=H_A+H_B+\lambda V,\qquad
V=\frac{ZZ_B}{R}-\sum_{i=1}^{4}\frac{Z_B}{r_{Bi}}-\frac{Z}{r_{A5}}+\sum_{i=1}^{4}\frac{1}{r_{i5}},
\label{eq:H}
\end{equation}
where $H_A$ and $H_B$ describe the isolated atoms, with ground energies $E_A$ and $E_B=-Z_B^2/2$. The operator acts on the \emph{product space}: functions antisymmetric in electrons 1 to 4, with no condition on exchanges with electron 5.

The polarisation series is the Rayleigh--Schr\"odinger series in $\lambda$ that starts from the product of the two ground states, that of A being taken as a nondegenerate $^1S$ state. Its \emph{target} is the fully antisymmetric level of $H(1)$ whose energy tends to $E_0=E_A+E_B$ as $R\to\infty$. For Be + H the target is taken to be the physical ground state. All energies quoted are limits for $R\to\infty$.

\textbf{Part 1.} Show that the target lies inside a Pauli-forbidden continuum. Bracket the margin by which it lies above a trial threshold, and state the consequence for the series.

\textbf{Part 2.} Predict the sign and size of the change in the margin, first by reasoning and then by calculation, when one of the following changes is made to Be + H.
\begin{enumerate}
\item[(a)] The charge of A is raised to $Z=5$, giving B$^+$ + H.
\item[(b)] The charge of B, treated as a continuous parameter, is raised to $Z_B=1.2$.
\item[(c)] Every Coulomb term is divided by a constant $\varepsilon=2$.
\item[(d)] The coupling is lowered from $\lambda=1$ to $\lambda=0.9$.
\item[(e)] Two electrons are removed from A, giving Be$^{2+}$ + H.
\end{enumerate}

\subsection*{Solution to Part 1}

\textbf{The forbidden threshold.} $H(\lambda)$ conserves the spin of electrons 1 to 4 and the spatial symmetry about the axis. We work in the sector of the starting product: singlet in electrons 1 to 4, and $\Sigma^+$. Because $H(1)$ is spin-free, the projection of the target on this sector is an eigenfunction with the target's energy.

Let $a$ be a $1s$ orbital on A, proportional to $e^{-\zeta r}$, let $b$ be the ground orbital on B, and let $\chi$ be an axially symmetric wave packet far from both nuclei. The sector contains
\begin{equation}
\Psi=\mathcal{A}_{1234}\bigl[a(1)\,a(2)\,b(3)\,\chi(4)\,\Theta\bigr]\;a(5)\,\alpha(5).
\label{eq:psi}
\end{equation}
Here $\mathcal{A}_{1234}$ antisymmetrises electrons 1 to 4, $\Theta$ couples each of the pairs (1,2) and (3,4) to a singlet, and $\alpha$ is a spin-up function. Three electrons share the orbital $a$. Whatever their spins, the antisymmetriser of all five electrons therefore annihilates $\Psi$: it is Pauli-forbidden. A fourth electron cannot enter $a$, since electrons 1 to 4 can place at most two in one orbital.

Each electron in $a$ has one-electron energy $\zeta^2/2-Z\zeta$, and each of the three pairs repels with energy $5\zeta/8$. The $1s^3$ trial energy is
\begin{equation}
U=\min_\zeta\left[\frac32\zeta^2-3Z\zeta+\frac{15}{8}\zeta\right]
=-\frac32\left(Z-\frac58\right)^2 ,
\label{eq:U}
\end{equation}
reached at $\zeta_3=Z-5/8$. By the variational principle, the four electrons left when $\chi$ recedes have a lowest energy not above
\begin{equation}
T=U-\frac{Z_B^2}{2}.
\label{eq:T}
\end{equation}
The distant electron can carry any positive kinetic energy. By the Hunziker--van Winter--Zhislin theorem for Coulomb Hamiltonians, the forbidden continuum thus covers every energy above $T$. The channel is Be$^+(1s^3)$ + H + e, with $U=-17.086$ and $T=-17.586$.

\textbf{Upper bound on the physical energy.} Take the determinant $1s^22s^2$ of hydrogenic orbitals belonging to one effective charge $\zeta$. Its kinetic energy is $5\zeta^2/4$, its nuclear attraction is $-5Z\zeta/2$, and its repulsion is $G\zeta$. In terms of the Coulomb and exchange integrals at unit charge,
\begin{equation}
G=J_{1s1s}+4J_{1s2s}-2K_{1s2s}+J_{2s2s}
=\frac58+4\cdot\frac{17}{81}-2\cdot\frac{16}{729}+\frac{77}{512}=1.5710.
\end{equation}
Minimising over $\zeta$ gives
\begin{equation}
E_A\le E_+=-\frac54\left(Z-\frac{2G}{5}\right)^2=-14.210.
\label{eq:up}
\end{equation}

\textbf{Lower bound on the physical energy.} To place the target above $T$ we need a bound from below. Use the five hydrogenic orbitals of charge $Z$ with $n\le2$. Among them the nonzero matrix elements of $Zr$ are $3/2$ for $1s$, $6$ for $2s$, $5$ for $2p$, and $-32\sqrt2/81$ between $1s$ and $2s$.

Let $m$ be diagonal, equal to $2/Z$ for $n=1$ and $7/Z$ for $n=2$. Then $Z(m-r)$ is positive in this space. Its $2p$ entries are 2, and its $s$ block has diagonal entries $1/2$ and $1$ and determinant $1/2-2(32/81)^2=0.188$.

Let $P$ project two electrons on these orbitals, and put $M=m_1+m_2$ and $S=r_{A1}+r_{A2}$. Then $r_{12}\le S$, and $PSP\le M$ on the range of $P$. For a state $\psi$ and any $\phi$ in that range, $\|S^{-1/2}\psi-S^{1/2}\phi\|^2\ge0$ gives
\begin{equation}
\langle\psi|r_{12}^{-1}|\psi\rangle\ge\langle\psi|S^{-1}|\psi\rangle
\ge2\,\mathrm{Re}\langle\psi|\phi\rangle-\langle\phi|M|\phi\rangle .
\end{equation}
The choice $\phi=M^{-1}P\psi$ yields $r_{12}^{-1}\ge PM^{-1}P$. This operator equals $Z/4$ for two electrons with $n=1$, $Z/9$ for one in each shell, $Z/14$ for two with $n=2$, and zero otherwise.

An electron outside the five orbitals has one-electron energy at least $-Z^2/18$. All these bounding operators are diagonal in the occupations $p$ and $q$ of the shells $n=1$ and $n=2$. The energy of an atom with $N$ electrons is therefore at least the smallest value of
\begin{equation}
W_N(p,q)=-Z^2\left[\frac p2+\frac q8+\frac{N-p-q}{18}\right]
+Z\left[\frac{p(p-1)}{8}+\frac{pq}{9}+\frac{q(q-1)}{28}\right],
\label{eq:W}
\end{equation}
where the Pauli principle requires $p\le2$.

For $N=4$ and $p\le1$ we have $W_4\ge-7Z^2/8=-14.000$. For $p=2$ and $q=0,1,2$ the values are $-16.778$, $-17.000$ and $-16.937$. Hence $E_A\ge E_-=-17.000$.

\textbf{The margin.} Define
\begin{equation}
\Delta=E_0-T=E_A-U,\qquad \Delta_\pm=E_\pm-U,\qquad \Delta_-\le\Delta\le\Delta_+ .
\label{eq:D}
\end{equation}
For Be + H, $\Delta_-=0.086$ and $\Delta_+=2.876$. Since $\Delta_->0$, the physical ground state lies inside the forbidden continuum at all sufficiently large $R$. It remains an eigenstate because $H(1)$ commutes with all electron permutations and does not couple it to forbidden states.

In Part 2, sizes are computed for $\Delta_+$, called the \emph{model margin}; they are results of the trial functions chosen. Embedding is proved whenever $\Delta_->0$.

\textbf{Consequence for the series.} Fix such a large $R$. Assume that the lowest level of $H(\lambda)$ in the sector stays isolated and nondegenerate for $0\le\lambda\le1$. The Coulomb operator $V$ is relatively bounded with respect to $H_A+H_B$, so by Kato's perturbation theory this level is analytic along the interval. Its Taylor series at $\lambda=0$ is the polarisation series.

If the series converges at $\lambda=1$, the identity theorem and Abel's theorem make its sum equal to the lowest level of $H(1)$. That level lies below the forbidden continuum and hence below the target. Under the stated assumption, the series either diverges or converges to a forbidden level. It cannot converge to the physical energy.

\subsection*{Solution to Part 2}

\subsubsection*{(a) Larger charge on A}

\emph{Reasoning.} In passing from the target to the threshold, A exchanges two $2s$ electrons for one more $1s$ electron. Without repulsion, this gives up a binding energy $Z^2/4$ and gains $Z^2/2$. The net gain $Z^2/4$ grows with $Z$, so the margin should increase, by an estimated $2.25$.

\emph{Calculation.} Equations \eqref{eq:U} and \eqref{eq:up} give
\begin{equation}
\Delta_+(Z)=\frac{Z^2}{4}-\left(\frac{15}{8}-G\right)Z+\frac32\left(\frac58\right)^2-\frac{G^2}{5}.
\end{equation}
The linear term lowers the estimate by $15/8-G=0.304$, the excess repulsion of $1s^3$ over $1s^22s^2$ at unit charge. The model margin rises by $1.946$ to $4.822$. Equation \eqref{eq:W} now gives $E_-=-27.421$, against $U=-28.711$. Thus $\Delta_-=1.290$, and the target of B$^+$ + H is embedded.

\subsubsection*{(b) Larger charge on B}

\emph{Reasoning.} Binding electron 5 more tightly lowers the target. In \eqref{eq:psi}, however, the orbital $b$ is occupied too, by one of the electrons 1 to 4. At $\lambda=1$ that electron feels the full charge $Z_B$. Target and threshold should move together, with no change in the margin.

\emph{Calculation.} Both $E_0$ and $T$ contain the term $-Z_B^2/2$, and both shift by $-0.220$. The charge $Z_B$ cancels in \eqref{eq:D}. The bracket on $\Delta$ is unchanged, and the target stays embedded.

\subsubsection*{(c) Uniform screening}

\emph{Reasoning.} Dividing all Coulomb terms by $\varepsilon$ expands every orbital by the factor $\varepsilon$. Each Coulomb energy is then reduced once by the weaker interaction and once by the larger distance. The margin should shrink by the factor $\varepsilon^2$ and keep its sign.

\emph{Calculation.} Substitute $\mathbf r_i=\varepsilon\,\mathbf r_i'$ and $R=\varepsilon R'$. The kinetic and Coulomb terms both acquire the factor $\varepsilon^{-2}$, so the screened Hamiltonian is unitarily equivalent to $\varepsilon^{-2}$ times the unscreened one at distance $R'$. For $R\to\infty$,
\begin{equation}
\Delta(\varepsilon)=\frac{\Delta(1)}{\varepsilon^2},\qquad
\Delta_\pm(\varepsilon)=\frac{\Delta_\pm(1)}{\varepsilon^2}.
\end{equation}
The model margin changes by $-2.157$ to $0.719$, and $\Delta_-=0.021$. No finite $\varepsilon$ lifts the continuum above the target.

\subsubsection*{(d) Weaker coupling}

\emph{Reasoning.} The energy of the starting product tends to $E_0$ for every $\lambda$, because $V$ vanishes on it as $R\to\infty$. In \eqref{eq:psi}, by contrast, it is $V$ that binds electron 5 to A and another electron to B. Lowering $\lambda$ therefore raises the threshold and reduces the margin.

The Hellmann--Feynman theorem, applied to the optimised trial function at $\lambda=1$, gives
\begin{equation}
\frac{d\Delta}{d\lambda}=-\langle V\rangle
=\left(Z-\frac54\right)\zeta_3+Z_B^2=10.28.
\end{equation}
The linear prediction for the change is $-1.028$.

\emph{Calculation.} By \eqref{eq:H}, the attraction of electron 5 to A and its repulsions with the two other electrons in $a$ carry the factor $\lambda$. The $1s^3$ trial energy becomes
\begin{equation}
\frac32\zeta^2-(2+\lambda)Z\zeta+\frac58(1+2\lambda)\zeta
=\frac32\zeta^2-(u+v\lambda)\zeta ,
\end{equation}
with $u=2Z-5/8$ and $v=Z-5/4$. The electron on B sees the charge $\lambda Z_B$. Optimising both orbitals gives
\begin{equation}
T(\lambda)=-\frac{(u+v\lambda)^2}{6}-\frac{\lambda^2Z_B^2}{2}.
\end{equation}
At $\lambda=0.9$ this is $-16.575$. The model margin changes by $-1.011$ to $1.866$. Since $E_0$ is fixed, $\Delta$ itself changes by the same amount. The lower bound becomes $\Delta_-=-0.925$, so the bounds leave the sign of the margin open.

The margin vanishes where $T(\lambda)=E_0$, that is at
\begin{equation}
\lambda_0=\frac{-uv+\sqrt{u^2v^2-(v^2+3Z_B^2)(u^2+6E_0)}}{v^2+3Z_B^2}.
\end{equation}
Inserting $E_+$ and $E_-$ for $E_A$ places $\lambda_0$ between $0.705$ and $0.992$. The continuum has therefore descended past $E_0$ before the coupling reaches its physical value.

\subsubsection*{(e) Two electrons fewer}

\emph{Reasoning.} Three electrons remain in all. Once one has left, two stay behind, and two electrons may share a $1s$ orbital without violating the Pauli principle. The product space then offers no threshold below the physical one. The margin should become negative, its magnitude being the energy needed to ionise H.

\emph{Calculation.} Compare the ways of placing the two remaining electrons.
\begin{itemize}
\item With both on A, the trial energy $\zeta^2-2Z\zeta+5\zeta/8$ has the minimum $-(Z-5/16)^2=-13.598$.
\item With one on each nucleus, the energy is at least $-(Z^2+Z_B^2)/2=-8.500$.
\item With both on B, it is at least $-Z_B^2=-1.000$.
\end{itemize}
The first arrangement is the lowest. Its spatial ground state is nodeless and symmetric, so it is the allowed singlet of Be$^{2+}$. The continuum starts at $E(\mathrm{Be}^{2+})$, and the margin measured from this threshold is
\begin{equation}
\Delta=\left[E(\mathrm{Be}^{2+})-\frac{Z_B^2}{2}\right]-E(\mathrm{Be}^{2+})=-\frac12 .
\end{equation}
The change from the model margin of Be + H is $-3.376$, and the target is no longer embedded.

A forbidden bound level survives, since the three electrons can still form $1s^3$, with energy at most $U$. Equation \eqref{eq:W} with $N=2$ gives $E(\mathrm{Be}^{2+})\ge-15.000$, so this level lies at least $1.586$ below the target. If the lowest level again stays isolated and nondegenerate for $0\le\lambda\le1$, the argument of Part 1 applies, and the series cannot converge to the target.

\subsubsection*{Collected answers}

The model margin of Be + H is $2.876$ hartree. In row (e) the margin is measured from the Be$^{2+}$ threshold.

\begin{center}
\begin{tabular}{llrrl}
 & Change & Change of margin & New margin & $E_0$ in the continuum \\
\hline
(a) & $Z=5$ & $+1.946$ & $4.822$ & yes \\
(b) & $Z_B=1.2$ & $0$ & $2.876$ & yes \\
(c) & $\varepsilon=2$ & $-2.157$ & $0.719$ & yes \\
(d) & $\lambda=0.9$ & $-1.011$ & $1.866$ & not decided by the bounds \\
(e) & Be$^{2+}$ + H & $-3.376$ & $-0.500$ & no \\
\end{tabular}
\end{center}